# Optical Rotation as Forward Scattering Between Two Linear Polarization Modes: verification in Python

```python
"""Optical rotation as forward scattering between two linear polarizations.

Result under test (Hartree atomic units, eps0 = 1/(4 pi), mu0 = 4 pi/c^2):
    theta = 4 pi omega N l Tr(G') / (3 c^2)
is the turn of the polarization about the propagation direction k, and
phi = -theta is the optical rotation (clockwise positive, facing the source).
omega: light frequency, N: number density, l: path length, c: speed of light.
G'_ab = -2 omega sum_j Im(<0|mu_a|j><j|m_b|0>) / (omega_j^2 - omega^2),
with mu = -r and m = -L/2 for one electron.
The scaled forward amplitude f is defined by M = -(2 pi omega / V) f.
Model: an electron in an anisotropic harmonic well plus
A x y z exp(-beta r^2), which is chiral and bounded.
"""
import itertools
import numpy as np
from scipy import constants
from scipy.linalg import expm
from scipy.spatial.transform import Rotation

C = 1.0 / constants.fine_structure
BOHR = constants.physical_constants["Bohr radius"][0]
HARTREE_EV = constants.physical_constants["Hartree energy in eV"][0]

WELL = np.array([0.3, 0.5, 1.0])
BETA = 0.1
CHIRAL = 0.02
OMEGA = 0.1
DENSITY = 1.0e-5
LENGTH = 2.0e9
DIMS = (12, 10, 8)


def oscillator_matrices(size, w):
    """Position, momentum and q exp(-beta q^2) in an oscillator basis."""
    lower = np.diag(np.sqrt(np.arange(1, size)), 1)
    position = (lower + lower.T) / np.sqrt(2 * w)
    momentum = 1j * np.sqrt(w / 2) * (lower.T - lower)
    nodes, weights = np.polynomial.hermite.hermgauss(80)
    h = np.zeros((size, nodes.size))
    h[0] = np.pi ** -0.25
    h[1] = np.sqrt(2.0) * nodes * h[0]
    for n in range(1, size - 1):
        h[n + 1] = (np.sqrt(2 / (n + 1)) * nodes * h[n]
                    - np.sqrt(n / (n + 1)) * h[n - 1])
    values = nodes / np.sqrt(w) * np.exp(-BETA * nodes ** 2 / w)
    return position, momentum, (h * (weights * values)) @ h.T


Q, P, DAMPED = zip(*[oscillator_matrices(n, w) for n, w in zip(DIMS, WELL)])


def kron3(a, b, c):
    return np.kron(np.kron(a, b), c)


def act(operator, axis, vector):
    """Apply a one-coordinate operator to a three-dimensional state."""
    tensor = vector.reshape(DIMS)
    out = np.tensordot(operator, tensor, axes=(1, axis))
    return np.moveaxis(out, 0, axis).reshape(-1)


def solve_model(strength, tilt=(0.0, 0.0, 0.0)):
    """Excitation energies, eigenvectors and ground state."""
    unit = [np.eye(n) for n in DIMS]
    h = strength * kron3(*DAMPED)
    for axis in range(3):
        parts = list(unit)
        parts[axis] = (np.diag(WELL[axis] * (np.arange(DIMS[axis]) + 0.5))
                       + tilt[axis] * Q[axis])
        h = h + kron3(*parts)
    energies, vectors = np.linalg.eigh(h)
    return energies - energies[0], vectors, vectors[:, 0].copy()


def angular_momentum(vector, b, origin=(0.0, 0.0, 0.0)):
    """Component b of (r - origin) x p acting on a state."""
    c, e = (b + 1) % 3, (b + 2) % 3
    p_e, p_c = act(P[e], e, vector), act(P[c], c, vector)
    return (act(Q[c], c, p_e) - origin[c] * p_e
            - act(Q[e], e, p_c) + origin[e] * p_c)


def response_tensors(state, origin=(0.0, 0.0, 0.0)):
    """Polarizability and G' from their sums over states."""
    gaps, vectors, ground = state
    mu = np.array([-(vectors.T @ act(Q[a], a, ground)) for a in range(3)])
    m = np.array([-0.5 * (vectors.T @ angular_momentum(ground, b, origin))
                  for b in range(3)])
    mu, m, gaps = mu[:, 1:], m[:, 1:], gaps[1:]
    denominator = gaps ** 2 - OMEGA ** 2
    alpha = 2 * (mu * gaps / denominator) @ mu.T
    gprime = -2 * OMEGA * ((mu / denominator) @ m.T).imag
    return alpha, gprime


def plane_wave_vector(state, e, k_hat, sign):
    """<j| (p.e) exp(sign i k.r) |0>, with no multipole expansion."""
    _, vectors, ground = state
    wave = ground.astype(complex)
    for a in range(3):
        phase = expm(1j * sign * OMEGA / C * k_hat[a] * Q[a])
        wave = act(phase, a, wave)
    return vectors.T @ sum(e[a] * act(P[a], a, wave) for a in range(3))


def multipole_vector(state, e, k_hat, sign, quadrupole):
    """Electric dipole, magnetic dipole and optional electric quadrupole."""
    _, vectors, ground = state
    e_r = sum(e[a] * act(Q[a], a, ground) for a in range(3))
    k_e_r = sum(k_hat[a] * act(Q[a], a, e_r) for a in range(3))
    b = np.cross(k_hat, e) / C
    magnetic = sum(b[a] * angular_momentum(ground, a) for a in range(3))
    total = (-e_r - 0.5 * magnetic
             - 0.5j * sign * quadrupole * OMEGA / C * k_e_r)
    return vectors.T @ total


def forward_matrix(state, axes, kind):
    """f[out, in] for two polarizations; axes columns are x, y, k."""
    if kind == "plane wave":
        def field(e, s):
            return plane_wave_vector(state, e, axes[:, 2], s)
    else:
        def field(e, s):
            return multipole_vector(state, e, axes[:, 2], s,
                                    1.0 if kind == "with quadrupole" else 0.0)
    gaps = state[0][1:]
    plus = [field(axes[:, i], 1)[1:] for i in range(2)]
    minus = [field(axes[:, i], -1)[1:] for i in range(2)]
    f = np.array([[np.sum(plus[o].conj() * plus[i] / (gaps - OMEGA)
                          + minus[i].conj() * minus[o] / (gaps + OMEGA))
                   for i in range(2)] for o in range(2)])
    if kind == "plane wave":
        # the A^2 coupling of a single electron supplies the unit matrix
        f = (f - np.eye(2)) / OMEGA ** 2
    return f


def first_order_gprime(strength):
    """Diagonal of G' to first order in the chiral potential."""
    damping = np.prod((WELL / (WELL + BETA)) ** 1.5)
    result = []
    for a in range(3):
        wa, wb, wc = WELL[a], WELL[(a + 1) % 3], WELL[(a + 2) % 3]
        result.append(OMEGA * strength * damping * (wc - wb)
                      / (4 * wb * wc * (wa ** 2 - OMEGA ** 2)
                         * ((wb + wc) ** 2 - OMEGA ** 2)))
    return np.array(result)


def rotation_about_k(density, length, trace):
    return 4 * np.pi * OMEGA * density * length * trace / (3 * C ** 2)


def close(a, b, relative):
    return abs(a - b) <= relative * abs(b)


state = solve_model(CHIRAL)
alpha, gprime = response_tensors(state)
trace = np.trace(gprime)
alpha_mean = np.trace(alpha) / 3
theta = rotation_about_k(DENSITY, LENGTH, trace)

# Average over the 24 proper rotations of a cube, started from a general
# orientation: this is the isotropic average for tensors up to rank three.
start = Rotation.from_euler("xyz", [1.2, 0.3, 0.5]).as_matrix()
cube = []
for order in itertools.permutations(range(3)):
    for signs in itertools.product((1, -1), repeat=3):
        g = np.eye(3)[:, list(order)] * np.array(signs)
        if np.linalg.det(g) > 0:
            cube.append(g)
assert len(cube) == 24
f_mean = sum(forward_matrix(state, start @ g, "plane wave")
             for g in cube) / len(cube)
f_yx_formula = -2j * trace / (3 * C)
# Tolerance: magnetic multipoles beyond the dipole enter at order 1/c^2.
assert close(f_mean[1, 0], f_yx_formula, 1e-3)
assert close(f_mean[0, 1], -f_yx_formula, 1e-3)
assert close(f_mean[0, 0], alpha_mean, 1e-3)

# Time evolution of the two modes with the plane-wave amplitudes.
two_mode = -2 * np.pi * OMEGA * DENSITY * f_mean
transit = LENGTH / C
amplitudes = expm(-1j * two_mode * transit) @ np.array([1.0, 0.0])
ratio = amplitudes[1] / amplitudes[0]
theta_modes = np.arctan(ratio.real)
assert close(theta_modes, theta, 1e-3)
assert abs(ratio.imag) < 1e-3 * abs(ratio.real)

# A fixed orientation needs the electric quadrupole as well as G'.
fixed_wave = forward_matrix(state, start, "plane wave")[1, 0].imag
fixed_full = forward_matrix(state, start, "with quadrupole")[1, 0].imag
fixed_dipoles = forward_matrix(state, start, "dipoles only")[1, 0].imag
scale = np.max(np.abs(gprime)) / C
assert abs(fixed_wave - fixed_full) < 1e-3 * scale
assert abs(fixed_wave - fixed_dipoles) > 1e-2 * scale

# First-order formula against diagonalization at a tenth of the coupling.
weak = np.diag(response_tensors(solve_model(CHIRAL / 10))[1])
weak_formula = first_order_gprime(CHIRAL / 10)
assert np.allclose(weak, weak_formula, rtol=1e-3, atol=0)
assert close(weak.sum(), weak_formula.sum(), 1e-3)

# The mirror image rotates the other way.
mirror_trace = np.trace(response_tensors(solve_model(-CHIRAL))[1])
assert close(mirror_trace, -trace, 1e-6)

# Origin shift in a model without any rotational symmetry.
tilted = solve_model(CHIRAL, tilt=(0.05, 0.04, 0.06))
g_here = response_tensors(tilted)[1]
g_there = response_tensors(tilted, origin=(1.0, -2.0, 1.5))[1]
component_change = np.max(np.abs(g_there - g_here))
assert component_change > abs(np.trace(g_here))
# Tolerance: commutators are not exact in a finite basis.
assert close(np.trace(g_there), np.trace(g_here), 1e-3)

# Maxwell equations in a denser medium: field vector (Ex, Ey, hx, hy),
# h = mu0 c H, distance in units of c/omega.
dense, short = 1.0e-3, 2.0e7
chi = 4 * np.pi * dense * trace / (3 * C)
permittivity = 1 + 4 * np.pi * dense * alpha_mean
turn = np.array([[0.0, -1.0], [1.0, 0.0]])
generator = np.block([[chi * turn, -1j * turn],
                      [1j * (permittivity + chi ** 2) * turn, chi * turn]])
values, modes = np.linalg.eig(generator)
forward = np.where(values.imag > 0)[0]
assert forward.size == 2
e_modes = modes[:2, forward]
weights = np.linalg.solve(e_modes, np.array([1.0, 0.0]))
e_out = e_modes @ (weights * np.exp(values[forward] * OMEGA / C * short))
theta_maxwell = np.arctan((e_out[1] / e_out[0]).real)
theta_dense = rotation_about_k(dense, short, trace)
# Tolerance: the two wavenumbers differ only in the eighth digit.
assert close(theta_maxwell, theta_dense, 1e-4)

estimate = first_order_gprime(CHIRAL)
kappa = 4 * np.pi * OMEGA * DENSITY * trace / (3 * C)
print("INPUTS (atomic units unless stated)")
print("well frequencies x, y, z:", *WELL)
print(f"chiral strength A: {CHIRAL}   damping beta: {BETA}")
print(f"light frequency: {OMEGA} hartree = {OMEGA * HARTREE_EV:.4f} eV")
print(f"vacuum wavelength: {2*np.pi*C/OMEGA*BOHR*1e9:.2f} nm")
print(f"speed of light: {C:.6f} a.u.")
print(f"number density: {DENSITY:.1e} bohr^-3")
print(f"path length: {LENGTH:.1e} bohr = {LENGTH*BOHR*100:.3f} cm")
print("MOLECULAR RESPONSE")
print(f"lowest excitation energy: {state[0][1]:.6f} hartree")
print(f"mean polarizability: {alpha_mean:.5f} a.u.")
for name, exact, first in zip("xyz", np.diag(gprime), estimate):
    print(f"G'_{name}{name}: {exact:.5e} a.u.; first order: {first:.5e}")
print(f"Tr G': {trace:.5e} a.u.; first order: {estimate.sum():.5e}")
print(f"Tr G' of mirror image: {mirror_trace:.5e} a.u.")
print("FORWARD AMPLITUDE f_yx (imaginary part, a.u.)")
print(f"averaged, from Tr G': {f_yx_formula.imag:.5e}")
print(f"averaged, from plane waves: {f_mean[1, 0].imag:.5e}")
print(f"one orientation, plane waves: {fixed_wave:.5e}")
print(f"same, dipoles and quadrupole: {fixed_full:.5e}")
print(f"same, dipoles only: {fixed_dipoles:.5e}")
print("ROTATION")
print(f"mode coupling kappa: {kappa:.5e} hartree")
print(f"transit time l/c: {transit:.5e} a.u.")
print(f"turn about k, formula: {theta:.5e} rad")
print(f"turn about k, two-mode evolution: {theta_modes:.5e} rad")
print(f"optical rotation phi: {-theta:.5e} rad = "
      f"{-np.degrees(theta):.5e} degree")
print(f"probability of y polarization: {np.sin(theta)**2:.4e}")
print("ORIGIN SHIFT, TILTED MODEL (a.u.)")
print(f"largest change of a G' component: {component_change:.5e}")
print(f"Tr G' before: {np.trace(g_here):.6e}")
print(f"Tr G' after: {np.trace(g_there):.6e}")
print("MAXWELL CHECK")
print(f"density: {dense:.1e} bohr^-3, length: {short:.1e} bohr")
print(f"mean refractive index: {np.sqrt(permittivity):.5f}")
print(f"turn from Maxwell equations: {theta_maxwell:.5e} rad")
print(f"turn from formula: {theta_dense:.5e} rad")
print("finished without a failed check")
```

It prints:

```
INPUTS (atomic units unless stated)
well frequencies x, y, z: 0.3 0.5 1.0
chiral strength A: 0.02   damping beta: 0.1
light frequency: 0.1 hartree = 2.7211 eV
vacuum wavelength: 455.63 nm
speed of light: 137.035999 a.u.
number density: 1.0e-05 bohr^-3
path length: 2.0e+09 bohr = 10.584 cm
MOLECULAR RESPONSE
lowest excitation energy: 0.299953 hartree
mean polarizability: 5.89414 a.u.
G'_xx: 1.19555e-03 a.u.; first order: 1.19499e-03
G'_yy: -1.23983e-03 a.u.; first order: -1.23925e-03
G'_zz: 4.58031e-04 a.u.; first order: 4.57788e-04
Tr G': 4.13752e-04 a.u.; first order: 4.13529e-04
Tr G' of mirror image: -4.13752e-04 a.u.
FORWARD AMPLITUDE f_yx (imaginary part, a.u.)
averaged, from Tr G': -2.01286e-06
averaged, from plane waves: -2.01286e-06
one orientation, plane waves: -1.07820e-05
same, dipoles and quadrupole: -1.07820e-05
same, dipoles only: -5.38403e-06
ROTATION
mode coupling kappa: 1.26472e-11 hartree
transit time l/c: 1.45947e+07 a.u.
turn about k, formula: 1.84582e-04 rad
turn about k, two-mode evolution: 1.84582e-04 rad
optical rotation phi: -1.84582e-04 rad = -1.05758e-02 degree
probability of y polarization: 3.4071e-08
ORIGIN SHIFT, TILTED MODEL (a.u.)
largest change of a G' component: 1.25126e+00
Tr G' before: 3.824166e-04
Tr G' after: 3.824166e-04
MAXWELL CHECK
density: 1.0e-03 bohr^-3, length: 2.0e+07 bohr
mean refractive index: 1.03637
turn from Maxwell equations: 1.84582e-04 rad
turn from formula: 1.84582e-04 rad
finished without a failed check
```
